\section*{Fermi-Level Control of a Substitutional Triple Acceptor in Gettering}

\section*{Setting and data}

A metal M occupies substitutional sites in a semiconductor. It can be neutral or can accept one, two or three electrons. It exchanges atoms with a reservoir that fixes the activity of neutral M. The temperature is \(T\), the electron concentration is \(n\), and \(n_i\) is its value in the undoped host. Write \(x=n/n_i\). Here \(n\) counts free electrons, not donor atoms.

Let \(r=0,1,2,3\) be the number of electrons added to neutral M. Let \(C_r\) be the concentration of isolated metal in charge state \(-r\), and \(g_r\) the number of microstates of that charge state. The energy needed to add the \(j\)th electron, measured from the intrinsic Fermi level \(E_i\), is \(E_j\). The metal is dilute, and its levels are fixed relative to the band edges. Unless a part says otherwise, carriers obey Boltzmann statistics and interactions between defects and carriers are neglected.

For the numerical parts, take a model metal with
\[
E_1=-0.25,\qquad E_2=-0.10,\qquad E_3=+0.05\ \text{eV}.
\]
Its shell has six one-electron states, of which three are filled when M is neutral; multiplet splitting is ignored. The neutral concentration is \(C_0=1.0\times10^{11}\ \mathrm{cm^{-3}}\). At \(T=900\) K the host has \(kT=0.07756\) eV, \(n_i=3.99\times10^{17}\ \mathrm{cm^{-3}}\) and conduction-band effective density of states \(N_c=1.504\times10^{20}\ \mathrm{cm^{-3}}\). These follow from a gap of 0.92 eV and electron and hole density-of-states masses of \(1.1m_e\), rough values in the regime of silicon.

\section*{Part (a): charge-state equilibrium}

\textbf{Question.} Derive \(C_r/C_0\) as a function of the Fermi level \(E_F\). Explain what fixed neutral activity does to \(C_0\).

\textbf{Answer.} Let \(\varepsilon_r\) be the energy of a site holding M with \(r\) added electrons, relative to a site holding a host atom. Let \(\mu_M\) be the chemical potential for replacing a host atom by neutral M. The added electrons come from a reservoir at \(E_F\), so the statistical weight of charge state \(r\), relative to host occupation, is
\[
w_r=g_r\exp\!\left[-\frac{\varepsilon_r-\mu_M-rE_F}{kT}\right].
\]
When almost all sites hold host atoms, \(C_r=N_s w_r\), where \(N_s\) is the site density. For \(r=0\),
\[
C_0=N_s g_0\exp\!\left[-\frac{\varepsilon_0-\mu_M}{kT}\right].
\]
This contains no \(E_F\), because making neutral M exchanges no electrons with the electron reservoir. Fixed neutral activity means fixed \(\mu_M\), and hence fixed \(C_0\).

The definition of the levels gives
\[
\varepsilon_r-\varepsilon_0=rE_i+\sum_{j=1}^{r}E_j .
\]
Dividing \(w_r\) by \(w_0\) cancels \(\mu_M\), and inserting this energy difference gives
\begin{equation}
\frac{C_r}{C_0}=\frac{g_r}{g_0}
\exp\!\left[-\frac{\sum_{j=1}^{r}E_j}{kT}\right]
\exp\!\left[\frac{r(E_F-E_i)}{kT}\right].
\label{eq:charge}
\end{equation}
The last exponential has a positive sign because a higher Fermi level makes electrons easier to supply.

\section*{Part (b): the triply negative population}

\textbf{Question.} Show that raising \(x\) from one to ten at fixed temperature and neutral activity increases \(C_3\) a thousandfold. Confirm the power of \(n\) by counting electron arrangements without using a Fermi level.

\textbf{Answer.} For Boltzmann electrons, with \(E_c\) the conduction-band edge,
\[
n=N_c e^{(E_F-E_c)/kT},\qquad
n_i=N_c e^{(E_i-E_c)/kT}.
\]
Division cancels \(N_c\) and \(E_c\):
\[
x=\frac{n}{n_i}=e^{(E_F-E_i)/kT}.
\]
Equation \eqref{eq:charge} becomes
\begin{equation}
C_r=C_0K_rx^r,\qquad
K_r=\frac{g_r}{g_0}
\exp\!\left[-\frac{\sum_{j=1}^{r}E_j}{kT}\right].
\label{eq:power}
\end{equation}
At one temperature \(K_3\) is the same at both dopings, and \(C_0\) is held fixed. Therefore
\[
\frac{C_3(x=10)}{C_3(x=1)}
=\frac{C_0K_3\,10^3}{C_0K_3\,1^3}=1000.
\]
The level positions set how much M\(^{3-}\) is present, but not this ratio. At 900 K the corresponding rise of the Fermi level is \(kT\ln10=0.1786\) eV, and each of the three electrons contributes one factor of ten.

For the counting argument, put \(N\) electrons into \(W\) band states of equal energy. If M captures three of them, \(N-3\) remain. Apart from a factor independent of \(N\), the ratio of triply negative to neutral probability is
\begin{align*}
\frac{\binom{W}{N-3}}{\binom{W}{N}}
&=\frac{N!\,(W-N)!}{(N-3)!\,(W-N+3)!}\\
&=\frac{N(N-1)(N-2)}{(W-N+3)(W-N+2)(W-N+1)}
\longrightarrow\left(\frac NW\right)^3
\end{align*}
for \(1\ll N\ll W\). With \(W=10^9\), raising \(N\) from \(10^4\) to \(10^5\) gives a factor of 1000.54. The excess comes from the finite electron number and the finite band filling, each contributing about \(2.7\times10^{-4}\) relative to 1000.

\section*{Part (c): total metal and a closed sample}

\textbf{Question.} Find the populations at \(x=1\) and \(x=10\). By what factor does the total isolated metal increase? What happens to M\(^{3-}\) if the total, rather than the neutral activity, is held fixed?

\textbf{Answer.} Charge state \(r\) has \(3+r\) electrons in six states, so
\[
g_0=\binom63=20,\quad g_1=\binom64=15,\quad
g_2=\binom65=6,\quad g_3=\binom66=1.
\]
The cumulative level energies are \(-0.25\), \(-0.35\) and \(-0.30\) eV. Hence
\begin{align*}
K_1&=\tfrac{15}{20}e^{0.25/0.07756}=18.84,\\
K_2&=\tfrac{6}{20}e^{0.35/0.07756}=27.35,\\
K_3&=\tfrac{1}{20}e^{0.30/0.07756}=2.39.
\end{align*}
Multiplication by \(C_0x^r\) gives, in \(\mathrm{cm^{-3}}\),
\[
\begin{array}{c|cccc}
x&C_0&C_1&C_2&C_3\\ \hline
1&1.00\times10^{11}&1.88\times10^{12}&2.74\times10^{12}&2.39\times10^{11}\\
10&1.00\times10^{11}&1.88\times10^{13}&2.74\times10^{14}&2.39\times10^{14}
\end{array}
\]
The total rises from \(4.96\times10^{12}\) to \(5.32\times10^{14}\ \mathrm{cm^{-3}}\), a factor
\[
G=\frac{1+10K_1+100K_2+1000K_3}{1+K_1+K_2+K_3}=107.
\]
It is below 1000 because the less charged states grow by smaller powers. The local slope makes this explicit. With \(C_{\rm tot}=C_0\sum_rK_rx^r\),
\[
\frac{d\ln C_{\rm tot}}{d\ln x}
=\frac{\sum_r rK_rx^r}{\sum_r K_rx^r}=\bar r ,
\]
the mean number of added electrons. It tends to 3 when M\(^{3-}\) dominates and to 0 when neutral M dominates.

In a closed sample the total is fixed, so
\[
C_3=C_{\rm tot}\frac{K_3x^3}{\sum_rK_rx^r},\qquad
\frac{C_3(10)}{C_3(1)}=\frac{1000}{G}=9.32.
\]
The M\(^{3-}\) share rises from 4.83\% to 45.0\%. To keep the total unchanged, the neutral concentration must fall by the factor \(G\). The thousandfold result thus needs a reservoir able to supply metal.

\section*{Part (d): donors and anneal temperature}

\textbf{Question.} Which ionised donor concentration \(D\) gives \(x=10\) at 900 K? The same donors are then held at 1100 K, where the gap is 0.84 eV and \(n_i=2.410\times10^{18}\ \mathrm{cm^{-3}}\). Find the new \(x\) and the M\(^{3-}\) gain over intrinsic material at that temperature.

\textbf{Answer.} At \(x=10\) the metal carries a charge density of \(3.2\times10^{-4}\) relative to \(n\), so it may be omitted from neutrality. Then \(n-p=D\), where \(p\) is the hole concentration. With \(np=n_i^2\), at 900 K,
\[
D=\left(10-\tfrac1{10}\right)n_i=3.95\times10^{18}\ \mathrm{cm^{-3}}.
\]
For given \(D\), substituting \(p=n_i^2/n\) gives \(n^2-Dn-n_i^2=0\). The positive root, divided by \(n_i\), is
\begin{equation}
x=\frac{D}{2n_i}+\sqrt{1+\left(\frac{D}{2n_i}\right)^2}.
\label{eq:donors}
\end{equation}
At 1100 K, \(D/(2n_i)=3.951/(2\times2.410)=0.820\), so
\[
x=0.820+\sqrt{1+0.820^2}=2.11,\qquad x^3=9.4.
\]
The gain falls from 1000 to about 9 because thermally generated carriers now rival the donors. Each gain compares doped and intrinsic material at the same temperature and neutral activity. The limits of \eqref{eq:donors} are \(x\to1\) for \(D\ll n_i\) and \(x\to D/n_i\) for \(D\gg n_i\).

\section*{Part (e): Fermi statistics}

\textbf{Question.} Find the leading correction to the thousandfold ratio when the electrons are slightly degenerate, with \(n/n_i=10\) still imposed.

\textbf{Answer.} Put \(z=e^{(E_F-E_c)/kT}\) and \(u=n/N_c\). For a parabolic band,
\[
u=\frac{2}{\sqrt\pi}\int_0^\infty
\frac{\sqrt{\epsilon}\,d\epsilon}{1+z^{-1}e^\epsilon}.
\]
For \(z<1\), expand the occupation as \(ze^{-\epsilon}-z^2e^{-2\epsilon}+\cdots\). Since \(\int_0^\infty\sqrt\epsilon\,e^{-j\epsilon}d\epsilon=\sqrt\pi/(2j^{3/2})\),
\[
u=z-\frac{z^2}{\sqrt8}+\cdots,\qquad
z=u+\frac{u^2}{\sqrt8}+\cdots,\qquad
\ln z=\ln u+\frac{u}{\sqrt8}+O(u^2).
\]
By \eqref{eq:charge}, the M\(^{3-}\) ratio is \((z_2/z_1)^3\), where 1 and 2 label the intrinsic and doped cases. Thus
\[
\frac{C_3(2)}{C_3(1)}
\simeq1000\exp\!\left[\frac{3(u_2-u_1)}{\sqrt8}\right].
\]
Here \(u_2=0.0265\) and \(u_1=u_2/10\). The exponent is 0.025 and the gain is 1026. Pauli exclusion requires a slightly higher Fermi level for the same electron concentration, which favours the acceptor's charged states. The correction is 2.6\% relative to 1000.

\section*{Part (f): electrostatic screening}

\textbf{Question.} Estimate the effect of screening by mobile carriers, with donors treated as a fixed uniform background and relative permittivity 11.7. Hold the two values of \(n\) fixed.

\textbf{Answer.} Let \(\epsilon\) now denote the host permittivity. The linearised Poisson equation gives a charge \(ze\) the potential
\[
\phi(R)=\frac{ze}{4\pi\epsilon R}e^{-\kappa R},\qquad
\kappa^2=4\pi\ell_B(n+p),\qquad
\ell_B=\frac{e^2}{4\pi\epsilon kT}.
\]
Subtracting the bare potential and letting \(R\to0\) leaves \(-ze\kappa/(4\pi\epsilon)\) from the screening cloud. Charging the ion from zero to \(ze\) supplies a factor of one half, so its chemical potential changes by
\[
\Delta\mu=-\frac{z^2e^2\kappa}{8\pi\epsilon}=-z^2s\,kT,
\qquad s=\frac{\ell_B\kappa}{2}.
\]
The reaction \(\mathrm{M^0}+3e^-\rightleftharpoons\mathrm{M^{3-}}\) requires \(\mu_3=\mu_0+3\mu_e\). With these shifts,
\[
\ln C_3-9s=\text{constant}+3(\ln n-s),
\]
so \(\ln C_3=\text{constant}+3\ln n+(9-3)s\). Screening stabilises M\(^{3-}\), while the lower electron energy partly opposes its formation.

With \(\ell_B=1.587\) nm, the screening lengths \(1/\kappa\) are 7.93 nm at \(x=1\) and 3.53 nm at \(x=10\), giving \(s=0.100\) and \(0.225\). In this linear model the additional factor is \(e^{6(0.225-0.100)}\approx2.1\). Ion screening alone would give 3.1, and the electron shift alone 0.69.

This factor should not be used as a quantitative correction. The M\(^{3-}\) shift at \(x=10\) is \(2.0\,kT\), and 2 nm from the ion the screened energy of a carrier still exceeds \(kT\). The linear formula then makes the electron density negative, although electrons can at most be fully depleted, so it overstates the depletion close to the ion and the energy gained from it. A sphere of radius \(1/\kappa\) also holds fewer than one carrier on average at \(x=10\), which makes a smooth screening cloud a poor picture. Treating electrons as classical points is a further approximation. The thousandfold law is therefore an ideal-solution result, and the size of its screening correction remains uncertain here.

\section*{Part (g): donor pairing}

\textbf{Question.} Each M\(^{3-}\) has four neighbouring sites that donors may occupy, with binding energy \(E_b\). Estimate the ratio of singly paired to isolated M\(^{3-}\) for \(E_b=0.60\) eV and \(N_s=5.0\times10^{22}\ \mathrm{cm^{-3}}\).

\textbf{Answer.} Let \(c=D/N_s\) be the donor fraction. No neighbouring donor has weight \((1-c)^4\); one has weight \(4c(1-c)^3e^{E_b/kT}\). Their ratio for \(c\ll1\) is
\[
\frac{C_{\rm pair}}{C_3}=\frac{4c}{1-c}e^{E_b/kT}
\simeq\frac{4D}{N_s}e^{E_b/kT}
=3.16\times10^{-4}\,e^{0.60/0.07756}=0.72.
\]
Equal populations occur at \(E_b=0.625\) eV. At fixed neutral activity and fixed \(n\), pairs add to the total without lowering the isolated population. The chosen energy is a model value. Point charges 0.235 nm apart in the bulk dielectric would give 1.57 eV, but bulk permittivity is unreliable at one bond length. The result is sensitive to this energy: at \(E_b=0.70\) eV the same formula gives 2.6 pairs per isolated M\(^{3-}\), which at \(x=10\) exceeds all isolated metal together. Reaching this equilibrium also requires enough atomic motion during the anneal.

\section*{Part (h): use in gettering}

\textbf{Question.} Relate the calculation to a phosphorus-doped gettering layer on lightly doped silicon, and state its main limitation.

\textbf{Answer.} In equilibrium, neutral metal has the same activity in layer and bulk. A bulk doped far below \(n_i\) has \(x\simeq1\) at the anneal temperature, so, with Boltzmann carriers and no interactions, the example's layer would hold 107 times the bulk concentration of isolated substitutional metal, and 1000 times its M\(^{3-}\) concentration. The 900 K anneal is cooler than a usual phosphorus diffusion, and the donor concentration is well below that near the surface of a heavily diffused layer, where degeneracy and interactions are stronger.

Real layers can also break the assumption of uniform neutral substitutional activity. Many transition metals in silicon move as interstitials M\(_{\rm int}\) and enter sites by \(\mathrm{M_{int}}\rightleftharpoons\mathrm{M^0}+\mathrm{I}\), where I is a host self-interstitial. Mass action gives \(C_0\propto[\mathrm{M_{int}}]/[\mathrm I]\) for the neutral species. If phosphorus diffusion raises [I] in the layer by a factor \(S\), at fixed interstitial-metal activity, both gains are divided by \(S\): for \(S=10\) they become about 11 and 100. Dissolved interstitial metal must be counted separately. The numerical output below lists the values used in the example.

\section*{Table of computed values}
\begin{verbatim}
Temperature: 900 K
Thermal energy kT: 0.07756 eV
Band gap: 0.92 eV
Electron and hole mass: 1.1, 1.1 m_e
Acceptor levels from intrinsic Fermi level: -0.25, -0.10, +0.05 eV
Band density of states Nc: 1.504e+20 cm^-3
Intrinsic concentration ni: 3.991e+17 cm^-3
Doped electron concentration n: 3.991e+18 cm^-3
Doped hole concentration p: 3.961e+16 cm^-3
Ionised donor concentration: 3.951e+18 cm^-3
Ideal Fermi-level rise: 0.1786 eV
Charge -0: g = 20, K = 1.0000 (no unit)
  C at n/ni=1, 10: 1.000e+11, 1.000e+11 cm^-3
Charge -1: g = 15, K = 18.8365 (no unit)
  C at n/ni=1, 10: 1.884e+12, 1.884e+13 cm^-3
Charge -2: g = 6, K = 27.3549 (no unit)
  C at n/ni=1, 10: 2.735e+12, 2.735e+14 cm^-3
Charge -3: g = 1, K = 2.3927 (no unit)
  C at n/ni=1, 10: 2.393e+11, 2.393e+14 cm^-3
Total metal at n/ni=1: 4.958e+12 cm^-3
Total metal at n/ni=10: 5.318e+14 cm^-3
M3- gain from dilute quadrature: 1000.02 (no unit)
Gains for 1, 2, 3 electrons by counting: 10.00, 100.03, 1000.54 (no unit)
Total isolated metal gain: 107.24 (no unit)
M3- gain at fixed total metal: 9.32 (no unit)
M3- share at n/ni=1: 4.83 %
M3- share at n/ni=10: 45.00 %
Metal charge divided by n: 3.22e-04 (no unit)
Band filling n/Nc: 0.0265 (no unit)
M3- gain with degeneracy: 1025.6 (no unit)
Relative permittivity: 11.7 (no unit)
Bjerrum length: 1.587 nm
Screening lengths at n/ni=1, 10: 7.93, 3.53 nm
Unit-charge shifts at n/ni=1, 10: 0.100, 0.225 kT
M3- screening shift at n/ni=10: 2.02 kT
Rough factor, ion screening alone: 3.08 (no unit)
Rough factor, electron shift alone: 0.69 (no unit)
Rough factor, both shifts: 2.11 (no unit)
Host site density: 5.0e+22 cm^-3
Chosen pair binding energy: 0.60 eV
Single pairs per isolated M3-: 0.72 (no unit)
Binding for equal populations: 0.625 eV
Neighbour distance: 0.235 nm
Crude point-charge binding: 1.57 eV
Hot case temperature and gap: 1100 K, 0.84 eV
Hot intrinsic concentration: 2.410e+18 cm^-3
Hot n/ni for same donors: 2.113 (no unit)
Hot M3- gain over intrinsic: 9.43 (no unit)
\end{verbatim}
